# Dielectric-Stack Screening for Two-Dimensional Channels: Stable Sweeps and Reciprocity: a numerical check

```python
"""Static Poisson response of a layered dielectric by two scaled sweeps.

Result under test: for in-plane wave number q the response G(z,z') of
  -(e_perp G')' + e_par q^2 G + sum_n s_n delta(z-z_n) G = delta(z-z')
is obtained without overflow or cancellation from one upward and one
downward sweep, and the separately computed G(z,z') and G(z',z) agree.
Lengths are in nm, energies in eV; W = (e^2/eps0) G is in eV nm^2.
A layer is (thickness, e_par, e_perp). A stack is (layers, bottom, top),
where an end is (e_par, e_perp) or None for a grounded metal.
Plane n lies below layer n; sheets maps a plane to its s_n in 1/nm.
"""
import math
import numpy as np
import mpmath
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solveh_banded
from scipy.special import expit


def medium(e_par, e_perp, q, ctx=math):
    """Decay constant and admittance of a uniform medium."""
    return q * ctx.sqrt(e_par / e_perp), q * ctx.sqrt(e_par * e_perp)


def cross_scaled(phi, flux, layer, q):
    """Cross a layer with exp(kappa d) taken out; return that exponent."""
    kappa, Y = medium(layer[1], layer[2], q)
    depth = kappa * layer[0]
    c = 0.5 * (1 + math.exp(-2 * depth))
    s = -0.5 * math.expm1(-2 * depth)
    return c * phi + s * flux / Y, Y * s * phi + c * flux, depth


def sweep(layers, end, q, sheets, slope_rule=False):
    """Growing solution at each plane: (phi, flux, log of scale)."""
    phi, flux = (0.0, 1.0) if end is None else (1.0, medium(*end, q)[1])
    scale = 0.0
    out = [(phi, flux, scale)]
    for n, layer in enumerate(layers):
        flux += sheets.get(n, 0.0) * phi
        if slope_rule and n > 0:      # deliberate fault: phi' continuous
            flux *= layer[2] / layers[n - 1][2]
        phi, flux, depth = cross_scaled(phi, flux, layer, q)
        scale += depth + math.log(phi)
        flux /= phi
        phi = 1.0
        out.append((phi, flux, scale))
    return out


def both_sweeps(stack, q, sheets, slope_rule=False):
    layers, bottom, top = stack
    last = len(layers)
    mirrored = {last - n: s for n, s in sheets.items()}
    up = sweep(layers, bottom, q, sheets, slope_rule)
    down = sweep(layers[::-1], top, q, mirrored, slope_rule)[::-1]
    return up, down


def log_green(stack, q, observe, source, sheets=None, slope_rule=False):
    """log G(observe, source), matched at the source plane only."""
    sheets = sheets or {}
    up, down = both_sweeps(stack, q, sheets, slope_rule)
    pu, fu, lu = up[source]
    pd, fd, ld = down[source]
    total = fu * pd + fd * pu + sheets.get(source, 0.0) * pu * pd
    if observe <= source:
        value, exponent = up[observe][0] * pd / total, up[observe][2] - lu
    else:
        value, exponent = down[observe][0] * pu / total, down[observe][2] - ld
    return exponent + math.log(value) if value > 0 else -math.inf


def green(*args, **kwargs):
    return math.exp(log_green(*args, **kwargs))


def shoot(stack, q, observe, source, ctx):
    """One-way unscaled shooting from a metal bottom to an open top."""
    layers, bottom, top = stack
    assert bottom is None and top is not None
    hom, part = (0 * q, 1 + 0 * q), (0 * q, 0 * q)
    for n in range(len(layers) + 1):
        if n == observe:
            seen = (hom[0], part[0])
        if n == source:
            part = (part[0], part[1] - 1)
        if n < len(layers):
            d, e_par, e_perp = layers[n]
            kappa, Y = medium(e_par, e_perp, q, ctx)
            c, s = ctx.cosh(kappa * d), ctx.sinh(kappa * d)
            hom = (c * hom[0] + s * hom[1] / Y, Y * s * hom[0] + c * hom[1])
            part = (c * part[0] + s * part[1] / Y,
                    Y * s * part[0] + c * part[1])
    Y = medium(*top, q, ctx)[1]
    amplitude = -(part[1] + Y * part[0]) / (hom[1] + Y * hom[0])
    return amplitude * seen[0] + seen[1]


def finite_elements(stack, q, source, sheets, h=0.005, padding=60.0):
    """Linear elements; open top replaced by a thick padded region."""
    layers, bottom, top = stack
    assert bottom is None
    cells = list(layers) + [(padding, *top)]
    counts = [round(c[0] / h) for c in cells]
    e_par = np.repeat([float(c[1]) for c in cells], counts)
    e_perp = np.repeat([float(c[2]) for c in cells], counts)
    planes = np.concatenate(([0], np.cumsum(counts)))
    stiff, mass = e_perp / h, q * q * e_par * h / 6
    diag = np.zeros(len(stiff) + 1)
    diag[:-1] += stiff + 2 * mass
    diag[1:] += stiff + 2 * mass
    for n, s in sheets.items():
        diag[planes[n]] += s
    band = np.zeros((2, len(stiff) - 1))
    band[0] = diag[1:-1]
    band[1, :-1] = (mass - stiff)[1:-1]
    rhs = np.zeros(len(stiff) - 1)
    rhs[planes[source] - 1] = 1.0
    solution = solveh_banded(band, rhs, lower=True)
    return {n: solution[planes[n] - 1] for n in range(1, len(layers) + 1)}


# Constants and rough typical parameters of an encapsulated MoS2 transistor
coupling = const.e / const.epsilon_0 * 1e9            # e^2/eps0, eV nm
hbar2_m = const.hbar**2 / const.m_e / const.e * 1e18  # hbar^2/m_e, eV nm^2
temperature = 300.0
kT = const.k * temperature / const.e
oxide, hbn, mos2 = (3.9, 3.9), (6.9, 3.8), (15.0, 6.0)
vacuum, silicon = (1.0, 1.0), (11.7, 11.7)
width = 0.65
layers = [(250.0, *oxide), (50.0, *oxide), (5.0, *hbn),
          (width / 2, *mos2), (width / 2, *mos2), (10.0, *hbn)]
stack = (layers, None, vacuum)
TRAP, INTERFACE, CHANNEL = 1, 2, 4
q0 = 0.5
q_values = [0.01, 0.1, 0.5, 3.0]

# Channel carriers: parabolic band, spin 2 and valley 2
mass_ratio, degeneracy, density = 0.5, 4, 0.01        # density in 1/nm^2
dos = degeneracy * mass_ratio / (2 * math.pi * hbar2_m)
mu = kT * math.log(math.expm1(density / (dos * kT)))
nodes, weights = np.polynomial.legendre.leggauss(80)
angle, angle_weight = (nodes + 1) * math.pi / 4, weights * math.pi / 4


def occupation(k_squared):
    return expit((mu - hbar2_m * k_squared / (2 * mass_ratio)) / kT)


def polarizability(q):
    """Static response of the carriers in 1/(eV nm^2)."""
    sine = np.sin(angle)
    return dos * float(np.sum(angle_weight * sine
                              * occupation((q * sine / 2)**2)))


def carrier_sheet(q):
    return {CHANNEL: coupling * polarizability(q)}


# Carrier response against its defining momentum integral and dn/dmu
step = 0.02
p = (np.arange(-250, 250) + 0.5) * step
px, py = np.meshgrid(p, p, indexing="ij")
difference = (occupation((px - q0 / 2)**2 + py**2)
              - occupation((px + q0 / 2)**2 + py**2))
direct = degeneracy / (2 * math.pi)**2 * step**2 * np.sum(
    difference / (hbar2_m * px * q0 / mass_ratio))
assert abs(direct / polarizability(q0) - 1) < 1e-6


def filling(level):
    return dos * kT * math.log1p(math.exp(level / kT))


slope = (filling(mu + 1e-5) - filling(mu - 1e-5)) / 2e-5
assert abs(polarizability(1e-6) / slope - 1) < 1e-6

# Differential equation solved by finite elements, with and without carriers
fem_error = 0.0
for sheets in ({}, carrier_sheet(q0)):
    for source in (TRAP, INTERFACE, CHANNEL):
        numeric = finite_elements(stack, q0, source, sheets)
        for observe in (TRAP, INTERFACE, CHANNEL):
            ratio = numeric[observe] / green(stack, q0, observe, source, sheets)
            fem_error = max(fem_error, abs(ratio - 1))
assert fem_error < 2e-5      # second-order discretization error

# High-precision shooting, far beyond the range of double precision
mpmath.mp.dps = 1600
precise_error = 0.0
for q in (q0, 3.0):
    for observe, source in ((4, 1), (1, 4), (4, 2), (2, 4), (4, 4)):
        exact = shoot(stack, mpmath.mpf(q), observe, source, mpmath.mp)
        shift = float(mpmath.log(exact)) - log_green(stack, q, observe, source)
        precise_error = max(precise_error, abs(shift))
assert precise_error < 5e-12  # rounding of exponents near one thousand

# Reciprocity in the example and in random deep stacks
mismatch = 0.0
for q in q_values:
    for m in range(1, 7):
        for n in range(1, m):
            mismatch = max(mismatch, abs(log_green(stack, q, m, n)
                                         - log_green(stack, q, n, m)))
assert mismatch < 5e-12
rng = np.random.default_rng(7)
random_mismatch, deepest = 0.0, 0.0
for trial in range(200):
    random_layers = [(float(10**rng.uniform(-1, 3)),
                      float(rng.uniform(1, 100)), float(rng.uniform(1, 100)))
                     for _ in range(12)]
    q = float(10**rng.uniform(-3, 1))
    bottom = None if trial % 2 else (2.0, 5.0)
    random_stack = (random_layers, bottom, (3.0, 1.5))
    sheets = {4: float(rng.uniform(0, 10)), 8: float(rng.uniform(0, 10))}
    total_depth = sum(medium(a, b, q)[0] * d for d, a, b in random_layers)
    deepest = max(deepest, total_depth)
    for m, n in ((2, 10), (4, 8), (4, 5)):
        gap = abs(log_green(random_stack, q, m, n, sheets)
                  - log_green(random_stack, q, n, m, sheets))
        assert gap < 1e-13 + 1e-14 * total_depth
        random_mismatch = max(random_mismatch, gap)

# Failure of one-way shooting, and of scaling in the wrong direction
shoot_q = [0.05, 0.1, 0.2, 0.4]
shoot_error = [abs(shoot(stack, q, CHANNEL, TRAP, math)
                   / green(stack, q, CHANNEL, TRAP) - 1) for q in shoot_q]
assert shoot_error[0] < 1e-9 and shoot_error[-1] > 0.5
try:
    shoot(stack, 3.0, CHANNEL, TRAP, math)
    overflowed = False
except OverflowError:
    overflowed = True
assert overflowed
wrong_way = []
for depth in (5.0, 30.0):
    thick = (depth / q0, *oxide)
    Y = medium(*oxide, q0)[1]
    phi, flux, exponent = cross_scaled(1.0, -Y, thick, q0)
    wrong_way.append(abs(phi * math.exp(2 * exponent) - 1))
assert wrong_way[0] < 1e-9 and wrong_way[1] > 0.5

# Faults that reciprocity does and does not detect
fault_ratio = math.exp(
    log_green(stack, q0, TRAP, CHANNEL, slope_rule=True)
    - log_green(stack, q0, CHANNEL, TRAP, slope_rule=True))
assert abs(fault_ratio / (oxide[1] / mos2[1]) - 1) < 1e-10
swapped = ([(d, b, a) for d, a, b in layers], None, vacuum)
assert abs(log_green(swapped, q0, CHANNEL, INTERFACE)
           - log_green(swapped, q0, INTERFACE, CHANNEL)) < 1e-11
G0 = green(stack, q0, CHANNEL, INTERFACE)
swap_change = green(swapped, q0, CHANNEL, INTERFACE) / G0 - 1
assert abs(swap_change) > 0.01

# Long-wavelength capacitor limit, for a source at and above the interface
series = sum(d / b for d, a, b in layers[:INTERFACE])
series_channel = sum(d / b for d, a, b in layers[:CHANNEL])
long_wave = green(stack, 1e-9, CHANNEL, INTERFACE)
assert abs(long_wave / series - 1) < 1e-6
assert abs(green(stack, 1e-9, CHANNEL, CHANNEL) / series_channel - 1) < 1e-6

# A sheet is the limit of a thin layer; an added sheet obeys Dyson's relation
chi, thin = (mos2[0] - 1) * width, 1e-6
as_sheet = ([(3.0, 2.0, 2.0), (4.0, 5.0, 3.0)], None, vacuum)
as_layer = ([(3.0, 2.0, 2.0), (thin, chi / thin, 1.0), (4.0, 5.0, 3.0)],
            None, vacuum)
assert abs(green(as_sheet, q0, 2, 1, {1: q0**2 * chi})
           / green(as_layer, q0, 3, 1) - 1) < 1e-5
s0 = carrier_sheet(q0)[CHANNEL]
G_self = green(stack, q0, CHANNEL, CHANNEL)
G_screened = green(stack, q0, CHANNEL, INTERFACE, carrier_sheet(q0))
assert abs(G_screened * (1 + s0 * G_self) / G0 - 1) < 1e-11

# Potential energy directly above a point charge
edges = [1e-9, 0.003, 0.03, 0.3, 1.0, 3.0, 10.0]


def potential_pieces(this_stack, observe, source, sheet_of_q):
    def integrand(q):
        return (q * coupling / (2 * math.pi)
                * green(this_stack, q, observe, source, sheet_of_q(q)))
    return [quad(integrand, a, b, epsabs=1e-11, epsrel=1e-8)[0]
            for a, b in zip(edges[:-1], edges[1:])]


uniform = ([(5.0, 4.0, 4.0)], (4.0, 4.0), (4.0, 4.0))
coulomb = coupling / (4 * math.pi * 4.0 * 5.0)
assert abs(sum(potential_pieces(uniform, 1, 0, lambda q: {}))
           / coulomb - 1) < 1e-6
bare = potential_pieces(stack, CHANNEL, INTERFACE, lambda q: {})
screened = potential_pieces(stack, CHANNEL, INTERFACE, carrier_sheet)
assert 0 < sum(screened) < sum(bare)

# Other neglected effects
slices = 40
fine = (layers[:3] + [(width / slices, *mos2)] * slices + layers[5:],
        None, vacuum)
profile = 2 * np.cos(math.pi * np.linspace(-0.5, 0.5, slices + 1))**2 / slices
assert abs(profile.sum() - 1) < 1e-12
averaged = sum(w * green(fine, q0, 3 + i, INTERFACE)
               for i, w in enumerate(profile))
thickness_change = averaged / G0 - 1
gap_layers = (layers[:3] + [(width / 2, *vacuum)] * 2 + layers[5:])
sheet_change = green((gap_layers, None, vacuum), q0, CHANNEL, INTERFACE,
                     {CHANNEL: q0**2 * chi}) / G0 - 1
gate_change = (green((layers, silicon, vacuum), 0.01, CHANNEL, INTERFACE)
               / green(stack, 0.01, CHANNEL, INTERFACE) - 1)

print("Stack from gate up: thickness nm, e_par, e_perp")
for name, d, e in (("SiO2", layers[0][0] + layers[1][0], oxide),
                   ("hBN below", layers[2][0], hbn),
                   ("MoS2", width, mos2), ("hBN above", layers[5][0], hbn)):
    print(f"  {name}: {d:.2f}, {e[0]:.1f}, {e[1]:.1f}")
print(f"e^2/eps0 = {coupling:.4f} eV nm; T = {temperature:.0f} K")
print(f"kT = {1e3 * kT:.3f} meV")
up, down = both_sweeps(stack, q0, {})
print(f"Worked q = {q0} 1/nm; kappa (1/nm) and Y (1/nm):")
for name, e in (("SiO2", oxide), ("hBN", hbn), ("MoS2", mos2)):
    k, Y = medium(*e, q0)
    print(f"  {name}: {k:.5f}, {Y:.5f}")
for name, n in (("interface", INTERFACE), ("channel", CHANNEL)):
    print(f"A_up, A_down at {name}: {up[n][1]:.6f}, {down[n][1]:.6f} 1/nm")
ratio_down = math.exp(down[CHANNEL][2] - down[INTERFACE][2])
ratio_up = math.exp(up[INTERFACE][2] - up[CHANNEL][2])
print(f"u_down(channel)/u_down(interface) = {ratio_down:.7f}")
print(f"u_up(interface)/u_up(channel) = {ratio_up:.7f}")
print(f"G(channel,interface) = {G0:.9f} nm")
print(f"G(interface,channel) = "
      f"{green(stack, q0, INTERFACE, CHANNEL):.9f} nm")
print("q (1/nm), bare W, carrier-screened W (eV nm^2):")
for q in q_values:
    g = green(stack, q, CHANNEL, INTERFACE)
    gs = green(stack, q, CHANNEL, INTERFACE, carrier_sheet(q))
    print(f"  {q:.2f}, {coupling * g:.5e}, {coupling * gs:.5e}")
print(f"q->0: G = {long_wave:.4f} nm; series sum = {series:.4f} nm")
print(f"Largest log mismatch, example: {mismatch:.1e}")
print(f"Largest log mismatch, random stacks: {random_mismatch:.1e}")
print(f"Largest total depth, random stacks: {deepest:.2e}")
print(f"Largest relative difference from elements: {fem_error:.1e}")
print(f"Largest log error vs high precision: {precise_error:.1e}")
print("One-way shooting, oxide charge 50 nm deep: q (1/nm), rel. error")
for q, error in zip(shoot_q, shoot_error):
    print(f"  {q:.2f}, {error:.1e}")
print(f"One-way shooting overflows at q = 3 1/nm: {overflowed}")
print(f"Scaled, wrong direction, depth 5: rel. error {wrong_way[0]:.1e}")
print(f"Scaled, wrong direction, depth 30: rel. error {wrong_way[1]:.1e}")
print(f"Slope fault: G(oxide,channel)/G(channel,oxide) = {fault_ratio:.5f}")
print(f"Swapped permittivities: G changes by {100 * swap_change:.2f} %")
print(f"Carriers: {density * 1e14:.1e} 1/cm^2, mass {mass_ratio} m_e")
print(f"Density of states = {dos:.4f} 1/(eV nm^2); mu = {1e3 * mu:.2f} meV")
print(f"Carrier s at worked q = {s0:.4f} 1/nm; G_self = {G_self:.6f} nm")
print(f"Screened/bare W at worked q = {G_screened / G0:.4f}")
print(f"Potential energy above charge, bare: {1e3 * sum(bare):.3f} meV")
print(f"Same, carrier-screened: {1e3 * sum(screened):.3f} meV")
print(f"Bare and screened over kT: {sum(bare) / kT:.3f}, "
      f"{sum(screened) / kT:.3f}")
print(f"Share of bare value from q > 1 1/nm: "
      f"{100 * sum(bare[4:]) / sum(bare):.3f} %")
print(f"Channel thickness changes W by {100 * thickness_change:.3f} %")
print(f"Sheet in vacuum gap changes W by {100 * sheet_change:.2f} %")
print(f"Undoped Si gate, q = 0.01 1/nm: W changes {100 * gate_change:.3f} %")
print("verified")
```

Running it gives:

```
Stack from gate up: thickness nm, e_par, e_perp
  SiO2: 300.00, 3.9, 3.9
  hBN below: 5.00, 6.9, 3.8
  MoS2: 0.65, 15.0, 6.0
  hBN above: 10.00, 6.9, 3.8
e^2/eps0 = 18.0951 eV nm; T = 300 K
kT = 25.852 meV
Worked q = 0.5 1/nm; kappa (1/nm) and Y (1/nm):
  SiO2: 0.50000, 1.95000
  hBN: 0.67376, 2.56027
  MoS2: 0.79057, 4.74342
A_up, A_down at interface: 1.950000, 2.561477 1/nm
A_up, A_down at channel: 3.303856, 3.304449 1/nm
u_down(channel)/u_down(interface) = 0.0227405
u_up(interface)/u_up(channel) = 0.0333097
G(channel,interface) = 0.005040580 nm
G(interface,channel) = 0.005040580 nm
q (1/nm), bare W, carrier-screened W (eV nm^2):
  0.01, 2.96151e+02, 2.54082e+00
  0.10, 9.69226e+00, 1.28388e+00
  0.50, 9.12099e-02, 4.78786e-02
  3.00, 1.69512e-10, 1.67739e-10
q->0: G = 76.9231 nm; series sum = 76.9231 nm
Largest log mismatch, example: 5.7e-14
Largest log mismatch, random stacks: 7.3e-12
Largest total depth, random stacks: 4.76e+04
Largest relative difference from elements: 8.8e-06
Largest log error vs high precision: 3.9e-14
One-way shooting, oxide charge 50 nm deep: q (1/nm), rel. error
  0.05, 7.7e-14
  0.10, 6.5e-12
  0.20, 8.4e-07
  0.40, 1.7e+04
One-way shooting overflows at q = 3 1/nm: True
Scaled, wrong direction, depth 5: rel. error 1.3e-13
Scaled, wrong direction, depth 30: rel. error 1.0e+00
Slope fault: G(oxide,channel)/G(channel,oxide) = 0.65000
Swapped permittivities: G changes by 475.21 %
Carriers: 1.0e+12 1/cm^2, mass 0.5 m_e
Density of states = 4.1773 1/(eV nm^2); mu = -60.31 meV
Carrier s at worked q = 5.9807 1/nm; G_self = 0.151325 nm
Screened/bare W at worked q = 0.5249
Potential energy above charge, bare: 47.520 meV
Same, carrier-screened: 6.863 meV
Bare and screened over kT: 1.838, 0.265
Share of bare value from q > 1 1/nm: 0.051 %
Channel thickness changes W by 0.432 %
Sheet in vacuum gap changes W by -18.86 %
Undoped Si gate, q = 0.01 1/nm: W changes 0.163 %
verified
```
